# Two Reaction Invariants for Checking a Four-Species Diffusion Code: test program

```python
"""
Result under test: for the reactions
    kick-out        A_i     <-> A_s + I
    Frank-Turnbull  A_i + V <-> A_s
    recombination   I + V   <-> perfect lattice
the left null space of the stoichiometric matrix has dimension two. It is
spanned by T = A_i + A_s (impurity atoms) and H = I - V - A_s (host atoms
relative to the perfect crystal). Both serve as balances for a diffusion code.
Symbols: A_i, A_s interstitial and substitutional impurity; I self-interstitial;
V vacancy. Species order everywhere: A_i, A_s, I, V. Lengths in cm, times in s.
Model parameters are round values in the rough regime of gold in silicon.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

SPECIES = ["A_i", "A_s", "I", "V"]
REACTIONS = ["kick-out", "Frank-Turnbull", "recombination"]


# ---------- stoichiometry from explicit atom moves on a lattice ----------
def count_species(sites, between):
    return np.array([between.count("A"), sites.count("A"),
                     between.count("H"), sites.count("-")])


def move_atoms(reaction):
    sites, between = list("HHHA--"), list("AAH")
    before = count_species(sites, between)
    if reaction == "kick-out":
        between.remove("A")
        place = sites.index("H")
        between.append(sites[place])
        sites[place] = "A"
    else:
        atom = "A" if reaction == "Frank-Turnbull" else "H"
        between.remove(atom)
        sites[sites.index("-")] = atom
    return count_species(sites, between) - before


STOICH = np.array([move_atoms(name) for name in REACTIONS]).T
exact = sp.Matrix(STOICH.tolist())
left_basis = exact.T.nullspace()
right_basis = exact.nullspace()
WEIGHTS = np.array([[1, 1, 0, 0], [0, -1, 1, -1]])
assert exact.rank() == 2 and len(left_basis) == 2 and len(right_basis) == 1
assert np.all(WEIGHTS @ STOICH == 0)
joined = sp.Matrix.hstack(*left_basis, sp.Matrix(WEIGHTS.T.tolist()))
assert joined.rank() == 2
single_ranks = [np.linalg.matrix_rank(STOICH[:, [j]]) for j in range(3)]
pair_ranks = [np.linalg.matrix_rank(np.delete(STOICH, j, axis=1))
              for j in range(3)]
assert single_ranks == [1, 1, 1] and pair_ranks == [2, 2, 2]

# The second invariant must count host atoms in arbitrary configurations.
rng = np.random.default_rng(4)
for _ in range(50):
    sites = list(rng.choice(["H", "A", "-"], 40))
    between = list(rng.choice(["H", "A"], 15))
    hosts = sites.count("H") + between.count("H")
    assert hosts == len(sites) + WEIGHTS[1] @ count_species(sites, between)


# ---------- invariant subspace found from mass-action trajectories ----------
def well_mixed(t, y):
    ai, asub, si, va = y
    return [-1.3*ai + 0.7*asub*si - 0.9*ai*va + 0.4*asub,
            1.3*ai - 0.7*asub*si + 0.9*ai*va - 0.4*asub,
            1.3*ai - 0.7*asub*si - 1.1*si*va + 0.6,
            -0.9*ai*va + 0.4*asub - 1.1*si*va + 0.6]


moves = []
for start in ([2, 0.1, 0.3, 1.5], [0.2, 1.7, 2.0, 0.1], [1, 1, 0.1, 3]):
    path = solve_ivp(well_mixed, (0, 4), start, method="DOP853",
                     t_eval=np.linspace(0, 4, 40), rtol=1e-9, atol=1e-11)
    assert path.success
    moves.append((path.y[:, 1:] - path.y[:, :1]).T)
_, singular, directions = np.linalg.svd(np.vstack(moves))
assert singular[1] / singular[0] > 1e-2 and singular[2] / singular[0] < 1e-10
found = directions[2:].T @ directions[2:]
expected = np.linalg.pinv(WEIGHTS) @ WEIGHTS
assert np.allclose(found, expected, atol=1e-9)

# ---------- parameters of the diffusion model ----------
TEMP = 1273.0                                   # K
EQ = np.array([1e14, 1e16, 5e12, 2e12])         # equilibrium values, cm^-3
DIFF = np.array([1e-5, 0.0, 1e-6, 1e-6])        # cm^2/s
RADIUS = 5e-8                                   # capture radius, cm
capture = 4*np.pi*RADIUS*np.array([DIFF[2], DIFF[0] + DIFF[3],
                                   DIFF[2] + DIFF[3]])
# Forward (= backward) reaction rates at equilibrium, cm^-3 s^-1
GROSS = capture*np.array([EQ[1]*EQ[2], EQ[0]*EQ[3], EQ[2]*EQ[3]])
K_KO = EQ[1]*EQ[2]/EQ[0]
PAIR = EQ[2]*EQ[3]
K_FT = EQ[1]/(EQ[0]*EQ[3])
assert np.isclose(K_FT, K_KO/PAIR)


def net_rates(u, ft_back):
    """Net reaction rates and derivatives; u = concentration / equilibrium."""
    ai, asub, si, va = u.T
    rate = GROSS*np.stack([ai - asub*si, ai*va - ft_back*asub, si*va - 1], 1)
    slope = np.zeros((len(u), 3, 4))
    slope[:, 0, 0], slope[:, 0, 1], slope[:, 0, 2] = 1, -si, -asub
    slope[:, 1, 0], slope[:, 1, 1], slope[:, 1, 3] = va, -ft_back, ai
    slope[:, 2, 2], slope[:, 2, 3] = va, si
    return rate, slope*GROSS[None, :, None]


def simulate(edges, start, times, open_surface, stoich=STOICH, ft_back=1.0):
    """Finite volumes, backward Euler, Newton with the exact Jacobian."""
    width = np.diff(edges)
    n = len(width)
    link = 2/(width[1:] + width[:-1])
    surface = 2/width[0] if open_surface else 0.0
    up, low = np.zeros(n), np.zeros(n)
    up[:-1], low[1:] = link/width[:-1], link/width[1:]
    diag = -(up + low)
    diag[0] -= surface/width[0]
    scaled = stoich/EQ[:, None]

    def newton(old, dt):
        u = old.copy()
        for _ in range(40):
            rate, slope = net_rates(u, ft_back)
            change = diag[:, None]*u
            change[:-1] += up[:-1, None]*u[1:]
            change[1:] += low[1:, None]*u[:-1]
            change[0] += surface/width[0]
            resid = u - old - dt*(DIFF*change + rate @ scaled.T)
            react = np.einsum("kj,njm->nkm", scaled, slope)
            band = np.zeros((9, 4*n))
            for a in range(4):
                for b in range(4):
                    band[4 + a - b, b::4] = -dt*react[:, a, b]
                band[4, a::4] += 1 - dt*DIFF[a]*diag
                band[0, 4 + a::4] = -dt*DIFF[a]*up[:-1]
                band[8, a:4*(n - 1):4] = -dt*DIFF[a]*low[1:]
            step = solve_banded((4, 4), band, -resid.ravel()).reshape(n, 4)
            new = u + step
            negative = new < -1e-9
            if not negative.any() and np.max(np.abs(step)/(1 + u)) < 1e-8:
                return new
            u = np.where(negative, 0.1*np.abs(u), new)
        return None

    u = start.copy()
    inflow, excess, peak = np.zeros(4), 0.0, 0.0
    pending = list(np.diff(times))[::-1]
    while pending:
        dt = pending.pop()
        new = newton(u, dt)
        if new is None:
            assert dt > 1e-10, "time step collapsed"
            pending += [dt/2, dt/2]
            continue
        u = new
        inflow += dt*DIFF*EQ*surface*(1 - u[0])
        drive = DIFF[2]*EQ[2]*(u[:, 2] - 1) + DIFF[3]*EQ[3]*(1 - u[:, 3])
        excess += dt*np.sum(width*drive)
        peak = max(peak, u[:, 2].max())
    first, last = width @ (start*EQ), width @ (u*EQ)
    error = WEIGHTS @ (last - first - inflow)/last[1]
    return dict(u=u, first=first, last=last, inflow=inflow, error=error,
                excess=excess, peak=peak)


# ---------- open slab: the worked example ----------
DEPTH, HOUR = 150e-4, 3600.0


def open_case(cells, steps, **changes):
    edges = DEPTH*np.expm1(5*np.linspace(0, 1, cells + 1))/np.expm1(5)
    start = np.tile([0.0, 0.0, 1.0, 1.0], (cells, 1))
    times = np.concatenate([[0], np.geomspace(1e-4, HOUR, steps)])
    return edges, simulate(edges, start, times, True, **changes)


edges, good = open_case(80, 300)
_, fine = open_case(160, 600)
assert np.max(np.abs(good["error"])) < 1e-8
assert np.max(np.abs(fine["error"])) < 1e-8
refinement = fine["last"][1]/good["last"][1] - 1
assert abs(refinement) < 0.05

no_vacancy_loss = STOICH.copy()
no_vacancy_loss[3, 1] = 0
no_impurity_loss = STOICH.copy()
no_impurity_loss[0, 1] = 0
_, bad_v = open_case(80, 300, stoich=no_vacancy_loss)
_, bad_a = open_case(80, 300, stoich=no_impurity_loss)
assert abs(bad_v["error"][0]) < 1e-8 and abs(bad_v["error"][1]) > 1e-3
assert abs(bad_a["error"][1]) < 1e-8 and abs(bad_a["error"][0]) > 1e-3

# ---------- sealed slab: end state from invariants and equilibrium constants
sealed_edges = np.linspace(0, 10e-4, 41)
sealed_start = np.tile([0.0, 0.0, 1.0, 1.0], (40, 1))
sealed_start[:20, 1] = 1.0
sealed_times = np.concatenate([[0], np.geomspace(1e-6, 1e4, 300)])
sealed = simulate(sealed_edges, sealed_start, sealed_times, False)
total, host = WEIGHTS @ (sealed_start*EQ).mean(axis=0)


def host_mismatch(si):
    return si - PAIR/si - total*K_KO/(K_KO + si) - host


si_end = brentq(host_mismatch, 1e8, 1e17, xtol=1.0, rtol=1e-13)
as_end = total*K_KO/(K_KO + si_end)
predicted = np.array([total - as_end, as_end, si_end, PAIR/si_end])
computed = (sealed["u"]*EQ).mean(axis=0)
assert np.max(np.abs(sealed["error"])) < 1e-8
assert np.allclose(sealed["u"]*EQ, predicted, rtol=1e-5)

# A wrong equilibrium constant keeps both balances but drives a cycle.
cyclic = simulate(sealed_edges, sealed_start, sealed_times, False, ft_back=3.0)
cycle_rates = net_rates(cyclic["u"], 3.0)[0].mean(axis=0)
cyclic_end = (cyclic["u"]*EQ).mean(axis=0)
assert np.max(np.abs(cyclic["error"])) < 1e-8
assert np.allclose(cycle_rates/cycle_rates[0], [1, -1, 1], rtol=1e-3)
assert abs(cyclic_end[2]/si_end - 1) > 0.01
assert abs(cycle_rates[0]) > 1e-3*GROSS[2]

# ---------- size of neglected effects ----------
kt = const.k*TEMP/const.e
dose = good["last"][1]


def dislocation_share(density):
    spacing = 1/np.sqrt(np.pi*density)
    return density*2*np.pi/np.log(spacing/RADIUS)*good["excess"]/dose


MASS_E, MASS_H, GAP = 1.1, 1.0, 0.8   # rough hot-silicon values, gap in eV
band_states = 2*(2*np.pi*const.m_e*const.k*TEMP/const.h**2)**1.5*1e-6
n_intrinsic = band_states*(MASS_E*MASS_H)**0.75*np.exp(-GAP/(2*kt))
charge_energy = kt*np.arcsinh(EQ[1]/(2*n_intrinsic))
SITE_DENSITY = 5e22                   # rough, cm^-3
ACTIVATION = 4.9                      # rough, eV, for D_I times C_I
ten_kelvin = np.exp(ACTIVATION*const.e/const.k*(1/TEMP - 1/(TEMP + 10)))

# ---------- printed numbers ----------
print("Species order:", SPECIES)
for name, column in zip(REACTIONS, STOICH.T):
    print(f"Column {name}: {column.tolist()}")
print("Rank:", exact.rank(), " left null dimension:", len(left_basis))
print("Raw left null basis:", [list(v) for v in left_basis])
print("Chosen weights T, H:", WEIGHTS.tolist())
print("Right null vector:", list(right_basis[0]))
print("Ranks, one reaction:", [int(r) for r in single_ranks],
      " two reactions:", [int(r) for r in pair_ranks])
print("Trajectory singular values / largest:",
      " ".join(f"{s/singular[0]:.2e}" for s in singular))
print(f"Temperature {TEMP:.0f} K, time {HOUR:.0f} s, depth {DEPTH*1e4:.0f} um")
print("Equilibrium values (cm^-3):", " ".join(f"{c:.1e}" for c in EQ))
print("Diffusivities (cm^2/s):", " ".join(f"{d:.1e}" for d in DIFF))
print(f"Capture radius {RADIUS*1e7:.2f} nm")
print("Equilibrium gross rates (cm^-3 s^-1):",
      " ".join(f"{g:.3e}" for g in GROSS))
print(f"K_KO {K_KO:.3e} cm^-3, P {PAIR:.3e} cm^-6, K_FT {K_FT:.3e} cm^3")
print("OPEN SLAB, 80 cells, 300 steps; amounts in cm^-2")
for k, name in enumerate(SPECIES):
    print(f"{name}: initial {good['first'][k]:.5e} final {good['last'][k]:.5e}"
          f" surface inflow {good['inflow'][k]:.5e}")
for label, w in zip("TH", WEIGHTS):
    print(f"{label}: inventory change {w @ (good['last']-good['first']):.6e}"
          f" inflow {w @ good['inflow']:.6e} cm^-2")
print("Relative balance errors T, H:",
      " ".join(f"{e:.1e}" for e in good["error"]))
print(f"A_s dose change on refining grid and steps: {100*refinement:.2f} %")
centres = (edges[1:] + edges[:-1])/2
for place in (1e-4, 10e-4, 50e-4, 140e-4):
    c = np.argmin(abs(centres - place))
    print(f"Depth {centres[c]*1e4:.2f} um, A_i A_s I V (cm^-3):",
          " ".join(f"{x:.3e}" for x in good["u"][c]*EQ))
print("Error T, H if V loss omitted:",
      " ".join(f"{e:.2e}" for e in bad_v["error"]))
print("Error T, H if A_i loss omitted:",
      " ".join(f"{e:.2e}" for e in bad_a["error"]))
print(f"SEALED SLAB, {sealed_edges[-1]*1e4:.0f} um, {sealed_times[-1]:.0f} s")
print(f"Mean T {total:.5e} cm^-3, mean H {host:.5e} cm^-3")
print("End state predicted (cm^-3):", " ".join(f"{x:.5e}" for x in predicted))
print("End state simulated (cm^-3):", " ".join(f"{x:.5e}" for x in computed))
print("K_FT three times too small (backward rate tripled), end state (cm^-3):",
      " ".join(f"{x:.4e}" for x in cyclic_end))
print("  its balance errors T, H:",
      " ".join(f"{e:.1e}" for e in cyclic["error"]))
print("  its steady net rates (cm^-3 s^-1):",
      " ".join(f"{r:.4e}" for r in cycle_rates))
print("NEGLECTED EFFECTS, open slab")
for density in (1e2, 1e4):
    print(f"Dislocations {density:.0e} cm^-2: first-order H loss / A_s dose "
          f"{100*dislocation_share(density):.2f} %")
print(f"Rough inputs: gap {GAP} eV, masses {MASS_E} {MASS_H} m_e, "
      f"activation {ACTIVATION} eV")
print(f"Intrinsic carriers {n_intrinsic:.2e} cm^-3; kT {kt:.4f} eV; "
      f"largest charge energy {charge_energy:.1e} eV")
print(f"Filled site fraction {EQ[1]/SITE_DENSITY:.1e} "
      f"(sites {SITE_DENSITY:.0e} cm^-3)")
end_super = good["u"][:, 2].max()
print(f"I supersaturation: peak {good['peak']:.2f}, end {end_super:.2f}; "
      f"end clustering drive {kt*np.log(end_super):.3f} eV")
print(f"Factor in D_I*C_I for 10 K higher temperature: {ten_kelvin:.3f}")
print("verified")
```

Printed output:

```
Species order: ['A_i', 'A_s', 'I', 'V']
Column kick-out: [-1, 1, 1, 0]
Column Frank-Turnbull: [-1, 1, 0, -1]
Column recombination: [0, 0, -1, -1]
Rank: 2  left null dimension: 2
Raw left null basis: [[1, 1, 0, 0], [-1, 0, -1, 1]]
Chosen weights T, H: [[1, 1, 0, 0], [0, -1, 1, -1]]
Right null vector: [1, -1, 1]
Ranks, one reaction: [1, 1, 1]  two reactions: [2, 2, 2]
Trajectory singular values / largest: 1.00e+00 1.03e-01 3.14e-16 2.31e-16
Temperature 1273 K, time 3600 s, depth 150 um
Equilibrium values (cm^-3): 1.0e+14 1.0e+16 5.0e+12 2.0e+12
Diffusivities (cm^2/s): 1.0e-05 0.0e+00 1.0e-06 1.0e-06
Capture radius 0.50 nm
Equilibrium gross rates (cm^-3 s^-1): 3.142e+16 1.382e+15 1.257e+13
K_KO 5.000e+14 cm^-3, P 1.000e+25 cm^-6, K_FT 5.000e-11 cm^3
OPEN SLAB, 80 cells, 300 steps; amounts in cm^-2
A_i: initial 0.00000e+00 final 1.46992e+12 surface inflow 3.99365e+13
A_s: initial 0.00000e+00 final 3.84665e+13 surface inflow 0.00000e+00
I: initial 7.50000e+10 final 3.57763e+11 surface inflow -2.86798e+13
V: initial 3.00000e+10 final 7.81438e+09 surface inflow 9.48183e+12
T: inventory change 3.993646e+13 inflow 3.993646e+13 cm^-2
H: inventory change -3.816159e+13 inflow -3.816159e+13 cm^-2
Relative balance errors T, H: -4.3e-12 -6.4e-15
A_s dose change on refining grid and steps: 0.35 %
Depth 0.94 um, A_i A_s I V (cm^-3): 9.996e+13 9.408e+15 5.313e+12 1.884e+12
Depth 10.27 um, A_i A_s I V (cm^-3): 9.955e+13 5.736e+15 8.677e+12 1.153e+12
Depth 49.59 um, A_i A_s I V (cm^-3): 9.827e+13 2.341e+15 2.099e+13 4.765e+11
Depth 136.55 um, A_i A_s I V (cm^-3): 9.711e+13 1.489e+15 3.262e+13 3.066e+11
Error T, H if V loss omitted: -1.47e-12 -8.85e-01
Error T, H if A_i loss omitted: 2.42e-01 7.10e-15
SEALED SLAB, 10 um, 10000 s
Mean T 5.00000e+15 cm^-3, mean H -4.99700e+15 cm^-3
End state predicted (cm^-3): 1.09837e+13 4.98902e+15 1.10078e+12 9.08444e+12
End state simulated (cm^-3): 1.09837e+13 4.98902e+15 1.10078e+12 9.08444e+12
K_FT three times too small (backward rate tripled), end state (cm^-3): 1.7808e+13 4.9822e+15 1.7793e+12 1.6587e+13
  its balance errors T, H: -1.5e-11 7.1e-13
  its steady net rates (cm^-3 s^-1): 2.4522e+13 -2.4522e+13 2.4522e+13
NEGLECTED EFFECTS, open slab
Dislocations 1e+02 cm^-2: first-order H loss / A_s dose 0.25 %
Dislocations 1e+04 cm^-2: first-order H loss / A_s dose 29.87 %
Rough inputs: gap 0.8 eV, masses 1.1 1.0 m_e, activation 4.9 eV
Intrinsic carriers 6.15e+18 cm^-3; kT 0.1097 eV; largest charge energy 8.9e-05 eV
Filled site fraction 2.0e-07 (sites 5e+22 cm^-3)
I supersaturation: peak 40.86, end 6.56; end clustering drive 0.206 eV
Factor in D_I*C_I for 10 K higher temperature: 1.416
verified
```
